# Electron populations of the split Delta valleys in tensile (001) silicon: a numerical check

```python
"""
Result under test: in tensile (001) silicon the fraction of nondegenerate
electrons in the two lower Delta valleys is
    f = 1 / (1 + 2 exp(-D / kT)),
about 0.96 for D = 0.1 eV and T = 300 K.
D: fourfold edge minus twofold edge (eV); kT: thermal energy (eV).
ml, mt: longitudinal and transverse valley masses (free-electron masses).
Lengths are in nm, energies in eV. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

K_B = const.k / const.e
HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2

T = 300.0
D = 0.100
ml, mt = 0.92, 0.19
C11, C12 = 166.0, 64.0          # GPa
XI_U, XI_D = 9.0, 1.0           # eV; XI_D must drop out
kT = K_B * T


def lower_fraction(splitting, temperature=T, prefactor=2.0):
    return 1 / (1 + prefactor * np.exp(-splitting / (K_B * temperature)))


def thermal_length(mass):
    return np.sqrt(2 * np.pi * HBAR2_M0 / (mass * kT))


f = lower_fraction(D)
boltz = np.exp(-D / kT)

# Strain: minimize the elastic energy over the free normal strain.
def elastic_energy(ratio):
    return 0.5 * C11 * (2 + ratio**2) + C12 * (1 + 2 * ratio)


ratio_num = minimize_scalar(elastic_energy).x
assert abs(ratio_num + 2 * C12 / C11) < 1e-6
strain = D / (XI_U * (1 + 2 * C12 / C11))
strain_tensor = np.diag([strain, strain, ratio_num * strain])

# Six strained valleys, each summed over the same three-dimensional k grid.
k_max = 8 * np.sqrt(ml * kT / HBAR2_M0)
k = np.linspace(-k_max, k_max, 81)
dk = k[1] - k[0]
k_squares = np.meshgrid(k**2, k**2, k**2, indexing="ij", sparse=True)
edges, populations = [], []
for axis in range(3):
    for sign in (1, -1):
        a = np.zeros(3)
        a[axis] = sign
        edge = XI_D * np.trace(strain_tensor) + XI_U * a @ strain_tensor @ a
        masses = [ml if i == axis else mt for i in range(3)]
        kinetic = sum(HBAR2_M0 * q / (2 * m) for q, m in zip(k_squares, masses))
        weight = np.exp(-(edge + kinetic) / kT).sum() * dk**3
        edges.append(edge)
        populations.append(2 * weight / (2 * np.pi)**3)
edges, populations = np.array(edges), np.array(populations)
f_grid = populations[4:].sum() / populations.sum()
assert abs(edges[0] - edges[4] - D) < 1e-6
assert abs(f_grid - f) < 1e-6
assert abs(f - 0.96) < 0.005

# Effective density of states of one valley (nm^-3).
m_dos = (ml * mt**2)**(1 / 3)
N_valley = 2 * (m_dos * kT / (2 * np.pi * HBAR2_M0))**1.5
N_grid = populations * np.exp(edges / kT)
assert np.allclose(N_grid, N_valley, rtol=1e-8, atol=0)

# Sensitivity to the splitting, and the inverse relation.
slope = f * (1 - f) / kT
step = 1e-5
slope_num = (lower_fraction(D + step) - lower_fraction(D - step)) / (2 * step)
assert abs(slope_num / slope - 1) < 1e-5
needed = {}
for target in (0.96, 0.99):
    needed[target] = kT * np.log(2 * target / (1 - target))
    root = brentq(lambda s: lower_fraction(s) - target, 0, 1)
    assert abs(root - needed[target]) < 1e-9


# Degeneracy: Fermi-Dirac occupation at fixed electron density.
def fermi_half(eta):
    integrand = lambda t: 4 / np.sqrt(np.pi) * t**2 * expit(eta - t**2)
    return quad(integrand, 0, 9, epsabs=0, epsrel=1e-10, limit=200)[0]


def degenerate_fraction(density_cm3):
    density = density_cm3 * 1e-21

    def total(eta):
        return N_valley * (2 * fermi_half(eta) + 4 * fermi_half(eta - D / kT))

    eta = brentq(lambda x: np.log(total(x) / density), -25, 10, xtol=1e-12)
    return 2 * N_valley * fermi_half(eta) / total(eta), eta


f_dilute, _ = degenerate_fraction(1e13)
f_17, eta_17 = degenerate_fraction(1e17)
f_19, eta_19 = degenerate_fraction(1e19)
assert abs(f_dilute - f) < 1e-7
first_order = -f * (1 - f) * np.exp(eta_17) / np.sqrt(8) * (1 - boltz)
assert abs((f_17 - f) / first_order - 1) < 0.03
assert f_19 < f_17 < f


# Hard-wall film: levels from a discretized Hamiltonian.
def subband_sum(mass, thickness, intervals=2000):
    h = thickness / intervals
    hop = HBAR2_M0 / (2 * mass * h**2)
    levels = eigh_tridiagonal(np.full(intervals - 1, 2 * hop),
                              np.full(intervals - 2, -hop), eigvals_only=True)
    return np.exp(-levels / kT).sum()


lam_l, lam_t = thermal_length(ml), thermal_length(mt)
film = {}
for thickness in (50.0, 10.0):
    lower = 2 * mt * subband_sum(ml, thickness)
    upper = 4 * np.sqrt(ml * mt) * subband_sum(mt, thickness) * boltz
    f_film = lower / (lower + upper)
    prefactor = 2 * (1 - lam_t / (2 * thickness)) / (1 - lam_l / (2 * thickness))
    assert abs(f_film - lower_fraction(D, prefactor=prefactor)) < 1e-5
    assert f_film > f
    film[thickness] = (f_film, prefactor)

print(f"temperature: {T:.0f} K")
print(f"valley splitting D: {D:.3f} eV")
print(f"thermal energy kT: {kT:.6f} eV")
print(f"D/kT: {D / kT:.4f}")
print(f"Boltzmann factor exp(-D/kT): {boltz:.5f}")
print(f"population ratio fourfold/twofold: {2 * boltz:.5f}")
print(f"lower-pair fraction, formula: {100 * f:.2f} percent")
print(f"lower-pair fraction, k-grid sum: {100 * f_grid:.2f} percent")
print(f"upper-four fraction: {100 * (1 - f):.2f} percent")
print(f"lower-pair fraction at D = 0: {100 * lower_fraction(0):.2f} percent")
print(f"fraction if valley count is forgotten: {100 / (1 + boltz):.2f} percent")
for target, value in needed.items():
    print(f"splitting needed for {100 * target:.0f} percent: {value:.4f} eV")
print(f"sensitivity df/dD: {0.1 * slope:.4f} percentage points per meV")
print(f"rough masses ml, mt: {ml:.2f}, {mt:.2f} free-electron masses")
print(f"density-of-states mass of one valley: {m_dos:.4f} free-electron masses")
print(f"effective density of states, one valley: {N_valley * 1e21:.3e} cm^-3")
print(f"rough C11, C12: {C11:.0f}, {C12:.0f} GPa")
print(f"rough deformation potential Xi_u: {XI_U:.1f} eV")
print(f"normal/in-plane strain ratio: {ratio_num:.4f}")
print(f"in-plane strain for this D: {100 * strain:.3f} percent")
print(f"normal strain for this D: {100 * ratio_num * strain:.3f} percent")
print(f"(mu - E2)/kT at 1e17 cm^-3: {eta_17:.3f}")
print(f"fraction at 1e17 cm^-3, Fermi-Dirac: {100 * f_17:.3f} percent")
print(f"change at 1e17 cm^-3, full: {100 * (f_17 - f):.4f} percentage points")
print(f"change at 1e17 cm^-3, first order: {100 * first_order:.4f} percentage points")
print(f"(mu - E2)/kT at 1e19 cm^-3: {eta_19:.3f}")
print(f"fraction at 1e19 cm^-3, Fermi-Dirac: {100 * f_19:.2f} percent")
print(f"thermal lengths for ml, mt: {lam_l:.3f}, {lam_t:.3f} nm")
for thickness, (value, prefactor) in film.items():
    print(f"{thickness:.0f} nm film, prefactor replacing 2: {prefactor:.4f}")
    print(f"{thickness:.0f} nm film, lower-pair fraction: {100 * value:.2f} percent")
for temperature in (250, 350, 400):
    value = lower_fraction(D, temperature)
    print(f"fraction at {temperature} K, same D: {100 * value:.2f} percent")
for scale in (0.9, 1.1):
    value = lower_fraction(scale * D)
    print(f"fraction at D = {scale * D:.3f} eV, 300 K: {100 * value:.2f} percent")
for mismatch in (0.95, 1.05):
    value = lower_fraction(D, prefactor=2 * mismatch)
    print(f"fraction, upper/lower DOS ratio x {mismatch:.2f}: {100 * value:.2f} percent")
print("finished without a failed check")
```

It prints:

```
temperature: 300 K
valley splitting D: 0.100 eV
thermal energy kT: 0.025852 eV
D/kT: 3.8682
Boltzmann factor exp(-D/kT): 0.02090
population ratio fourfold/twofold: 0.04179
lower-pair fraction, formula: 95.99 percent
lower-pair fraction, k-grid sum: 95.99 percent
upper-four fraction: 4.01 percent
lower-pair fraction at D = 0: 33.33 percent
fraction if valley count is forgotten: 97.95 percent
splitting needed for 96 percent: 0.1001 eV
splitting needed for 99 percent: 0.1367 eV
sensitivity df/dD: 0.1490 percentage points per meV
rough masses ml, mt: 0.92, 0.19 free-electron masses
density-of-states mass of one valley: 0.3214 free-electron masses
effective density of states, one valley: 4.573e+18 cm^-3
rough C11, C12: 166, 64 GPa
rough deformation potential Xi_u: 9.0 eV
normal/in-plane strain ratio: -0.7711
in-plane strain for this D: 0.627 percent
normal strain for this D: -0.484 percent
(mu - E2)/kT at 1e17 cm^-3: -4.553
fraction at 1e17 cm^-3, Fermi-Dirac: 95.974 percent
change at 1e17 cm^-3, full: -0.0140 percentage points
change at 1e17 cm^-3, first order: -0.0140 percentage points
(mu - E2)/kT at 1e19 cm^-3: 0.391
fraction at 1e19 cm^-3, Fermi-Dirac: 94.41 percent
thermal lengths for ml, mt: 4.487, 9.873 nm
50 nm film, prefactor replacing 2: 1.8872
50 nm film, lower-pair fraction: 96.21 percent
10 nm film, prefactor replacing 2: 1.3056
10 nm film, lower-pair fraction: 97.34 percent
fraction at 250 K, same D: 98.11 percent
fraction at 350 K, same D: 93.23 percent
fraction at 400 K, same D: 90.10 percent
fraction at D = 0.090 eV, 300 K: 94.20 percent
fraction at D = 0.110 eV, 300 K: 97.24 percent
fraction, upper/lower DOS ratio x 0.95: 96.18 percent
fraction, upper/lower DOS ratio x 1.05: 95.80 percent
finished without a failed check
```
